# Ballistic phonon flux and the curvature of the slowness surface: verification in Python

```python
# Result under test: a small black hot ball in a cold elastic crystal sends, at
# distance R, the ballistic energy flux
#   F = pi^2 kB^4 (T^4 - Tb^4) r^2 / (120 hbar^3 R^2) * sum(1/|K|),
# K = Gaussian curvature of the slowness surface at every point whose group
# velocity points at the observer.  F diverges where K = 0 (ray limit).
# Symbols: n wavevector direction, v phase speed, s = n/v slowness, V group
# velocity, e polarization, c11 c12 c44 moduli divided by density.
# Internal units: nm, ps (so speeds are in nm/ps and c's in nm^2/ps^2).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import beta, airy, zeta

# ---------- rough InSb inputs and the device ----------
C11, C12, C44 = 0.42, 0.23, 0.19            # eV/angstrom^3
lattice = 6.5                               # angstrom
indium = np.array([[113, 0.04], [115, 0.96]])     # mass number, abundance
antimony = np.array([[121, 0.57], [123, 0.43]])
T_hot, T_bath = 2.0, 1.0                    # K
r_source, R_dist, r_det = 100.0, 1.0e5, 1000.0    # nm
kappa_room = 17.0                           # W/(m K), rough, room temperature

mean_in = indium[:, 0] @ indium[:, 1]
mean_sb = antimony[:, 0] @ antimony[:, 1]
density = 4 * (mean_in + mean_sb) * const.atomic_mass / (lattice * 1e-10) ** 3
to_speed2 = const.e * 1e30 / density * 1e-6       # eV/A^3 -> (nm/ps)^2
c11, c12, c44 = (c * to_speed2 for c in (C11, C12, C44))
b_mix = c12 + c44
d_cub = c11 - c12 - 2 * c44


def christoffel(n):
    diag = c44 * np.sum(n * n, axis=1)[:, None] + d_cub * n * n
    return b_mix * n[:, :, None] * n[:, None, :] + diag[:, :, None] * np.eye(3)


def rays(n):
    """Phase speeds (N,3), group velocities and polarizations (N,sheet,xyz)."""
    lam, vec = np.linalg.eigh(christoffel(n))
    v = np.sqrt(lam)
    e = np.swapaxes(vec, 1, 2)
    along = np.einsum('nbi,ni->nb', e, n)
    V = b_mix * along[:, :, None] * e + n[:, None, :] * (c44 + d_cub * e * e)
    return v, V / v[:, :, None], e


def gauss_curvature(n, j):
    """K of sheet j from gradient and perturbation-theory Hessian."""
    v, V, e_all = (x[0] for x in rays(n[None, :]))
    e = e_all[j]
    hess = 2 * b_mix * np.outer(e, e) + np.diag(2 * c44 + 2 * d_cub * e * e)
    for m in range(3):
        if m != j:
            p = e_all[m]
            w = b_mix * (p * (n @ e) + (p @ n) * e) + 2 * d_cub * n * e * p
            hess = hess + 2 * np.outer(w, w) / (v[j] ** 2 - v[m] ** 2)
    g = 2 * V[j]
    border = np.zeros((4, 4))
    border[:3, :3], border[:3, 3], border[3, :3] = hess, g, g
    return -np.linalg.det(border) / (g @ g) ** 2


# ---------- test: group velocity and ray Jacobian by finite differences ----------
rng = np.random.default_rng(4)
h = 1e-5
for n in rng.normal(size=(12, 3)):
    n = n / np.linalg.norm(n)
    v, V, _ = (x[0] for x in rays(n[None, :]))
    steps = h * np.eye(3)
    up = np.sqrt(np.linalg.eigvalsh(christoffel(n + steps)))
    down = np.sqrt(np.linalg.eigvalsh(christoffel(n - steps)))
    assert np.allclose((up - down).T / (2 * h), V, atol=1e-5)
    t1 = np.cross(n, [0.3, 0.5, -0.8])
    t1 /= np.linalg.norm(t1)
    t2 = np.cross(n, t1)
    moved = np.array([n + h * t1, n - h * t1, n + h * t2, n - h * t2])
    Vm = rays(moved)[1]
    Vm = Vm / np.linalg.norm(Vm, axis=2)[:, :, None]
    for j in range(3):
        speed = np.linalg.norm(V[j])
        d1, d2 = (Vm[0, j] - Vm[1, j]) / (2 * h), (Vm[2, j] - Vm[3, j]) / (2 * h)
        jac = abs(np.dot(V[j] / speed, np.cross(d1, d2)))
        formula = abs(gauss_curvature(n, j)) * speed / v[j] ** 3
        assert abs(jac - formula) < 1e-4 * (1 + jac)

# ---------- cube plane: closed-form transverse speed and its caustic ----------
t, A, B, C = sp.symbols('t A B C', positive=True)
v_sym = sp.sqrt((A + C - sp.sqrt((A - C) ** 2 * sp.cos(2 * t) ** 2
                                 + (B + C) ** 2 * sp.sin(2 * t) ** 2)) / 2)
dv = [sp.lambdify((t, A, B, C), sp.diff(v_sym, t, k), 'numpy') for k in range(4)]


def caustic_angles(a11, a12, a44):
    mod = (a11, a12, a44)
    th = brentq(lambda x: dv[0](x, *mod) + dv[2](x, *mod),
                np.radians(5), np.radians(30))
    return th, th + np.arctan2(dv[1](th, *mod), dv[0](th, *mod))


def plane_dir(angle):
    return np.array([np.cos(angle), 0.0, np.sin(angle)])


def plane_curvatures(th):
    v0, v1, v2 = (dv[k](th, c11, c12, c44) for k in range(3))
    n = plane_dir(th)
    _, V, e = rays(n[None, :])
    k_in = (v0 + v2) * (v0 / np.hypot(v0, v1)) ** 3
    k_out = (c44 - (b_mix * (n @ e[0, 0])) ** 2 / (c44 - v0 ** 2))
    return k_in, k_out / np.linalg.norm(V[0, 0])


theta0, psi0 = caustic_angles(c11, c12, c44)
v0, v1, v2, v3 = (float(dv[k](theta0, c11, c12, c44)) for k in range(4))
cosd = v0 / np.hypot(v0, v1)
fold_a = v0 * (v1 + v3) * cosd ** 4
kappa_out = plane_curvatures(theta0)[1]
group0 = v0 / cosd
for deg in (10.0, 20.0, 27.0):
    k1, k2 = plane_curvatures(np.radians(deg))
    assert abs(k1 * k2 - gauss_curvature(plane_dir(np.radians(deg)), 0)) < 1e-6
K_below = gauss_curvature(plane_dir(theta0 - 0.01), 0)
K_above = gauss_curvature(plane_dir(theta0 + 0.01), 0)
assert K_below * K_above < 0
assert abs(gauss_curvature(plane_dir(theta0), 0)) < 1e-6 * v0 ** 2
for shift in (-0.02, 0.02):                 # both neighbours lie on the lit side
    near = rays(plane_dir(theta0 + shift)[None, :])[1][0, 0]
    assert np.arctan2(near[2], near[0]) > psi0

# ---------- test: fold law against explicit ray counts in shrinking discs ----------
fold_C = np.sqrt(2 / fold_a) / kappa_out    # sum(1/|K|) = fold_C/sqrt(angle)
ray0 = plane_dir(psi0)


def patch(half_t, half_p, nt, npf):
    th = theta0 + half_t * ((np.arange(nt) + 0.5) * 2 / nt - 1)
    ph = half_p * ((np.arange(npf) + 0.5) * 2 / npf - 1)
    th, ph = (x.ravel() for x in np.meshgrid(th, ph, indexing='ij'))
    n = np.stack([np.cos(ph) * np.cos(th), np.sin(ph),
                  np.cos(ph) * np.sin(th)], axis=1)
    return n, np.cos(ph) * 4 * half_t * half_p / (nt * npf), th, ph


def disc_law(eps):
    return fold_C * beta(0.25, 1.5) / (np.pi * np.sqrt(eps))


def disc_count(eps):
    half_t = 2 * cosd * v0 * np.sqrt(2 * eps / fold_a)
    n, dom, _, _ = patch(half_t, 2.5 * eps * v0 / kappa_out, 400, 300)
    v, V, _ = rays(n)
    speed = np.linalg.norm(V[:, 0], axis=1)
    inside = (V[:, 0] @ ray0) / speed > np.cos(eps)
    area = np.sum((dom * speed / v[:, 0] ** 3)[inside])
    return area / (2 * np.pi * (1 - np.cos(eps)))


eps_det, eps_src = r_det / R_dist, r_source / R_dist
disc_ratio = {eps: disc_count(eps) / disc_law(eps)
              for eps in (eps_det, 0.001, 0.00025)}
assert abs(disc_ratio[0.001] - 1) < 0.05    # corrections shrink with the disc
assert abs(disc_ratio[0.00025] - 1) < 0.02

# ---------- all sheets, all directions: detector signal ----------
N = 400000
i = np.arange(N) + 0.5
z = 1 - 2 * i / N
az = np.pi * (1 + 5 ** 0.5) * i
n_all = np.stack([np.sqrt(1 - z * z) * np.cos(az),
                  np.sqrt(1 - z * z) * np.sin(az), z], axis=1)
v_all, V_all, e_all = rays(n_all)
speed_all = np.linalg.norm(V_all, axis=2)
dA = speed_all / v_all ** 3 * 4 * np.pi / N
sheet_area = dA.sum()
mean_invK = sheet_area / (4 * np.pi)        # direction average of sum(1/|K|)
s3_mean = np.mean(np.sum(v_all ** -3, axis=1)) / 3
s3_x = np.mean(np.sum(e_all[:, :, 0] ** 2 / v_all ** 3, axis=1))
assert abs(s3_x / s3_mean - 1) < 2e-3       # force direction drops out (cubic)
speed_mean = v_all.mean()
x_gl, w_gl = np.polynomial.legendre.leggauss(80)
az_gl = (np.arange(160) + 0.5) * 2 * np.pi / 160
zz, aa = (q.ravel() for q in np.meshgrid(x_gl, az_gl, indexing='ij'))
rho = np.sqrt(1 - zz ** 2)
v_g, V_g, _ = rays(np.stack([rho * np.cos(aa), rho * np.sin(aa), zz], axis=1))
area_gl = np.sum(np.repeat(w_gl, 160)[:, None] * 2 * np.pi / 160
                 * np.linalg.norm(V_g, axis=2) / v_g ** 3)
assert abs(area_gl / sheet_area - 1) < 3e-3

# Cubic symmetry folds the 24 equivalent in-plane directions onto one.
folded = np.sort(np.abs(V_all / speed_all[:, :, None]), axis=2)[:, :, ::-1]


def detector_mean(psi):
    target = np.array([np.cos(psi), np.sin(abs(psi)), 0.0])
    inside = folded @ target > np.cos(eps_det)
    return dA[inside].sum() / (24 * 2 * np.pi * (1 - np.cos(eps_det)))


on_caustic = detector_mean(psi0)
dark_shift = 0.03
on_dark = detector_mean(psi0 - dark_shift)
slow_only = disc_ratio[eps_det] * disc_law(eps_det)
assert on_caustic > 0.96 * slow_only        # total includes the slow-sheet pair
assert on_dark < on_caustic

# ---------- absolute power; photon limit must give Stefan-Boltzmann ----------
pref = np.pi ** 2 * const.k ** 4 / (120 * const.hbar ** 3)
assert abs(2 * pref / const.c ** 2 / const.sigma - 1) < 1e-6
dT4 = T_hot ** 4 - T_bath ** 4
P_total = pref * dT4 * (r_source * 1e-9) ** 2 * sheet_area * 1e-6     # W
det_solid = np.pi * eps_det ** 2


def detector_power(inv_K):
    return pref * dT4 * (r_source * 1e-9) ** 2 * inv_K * 1e-6 * det_solid


to_eV_us = 1e-6 / const.e

# ---------- finite wavelength: Airy peak against an integral over the sheet ----------
E_ph = np.pi ** 4 / 15 / (2 * zeta(3)) * const.k * T_hot              # J
omega = E_ph / const.hbar * 1e-12                                    # rad/ps
k_ph = omega / v0                                                    # 1/nm
kR = k_ph * R_dist
eta_A = (fold_a / v0 ** 2 / 2) ** (1 / 3) * kR ** (-2 / 3)
z_scan = np.linspace(0, 2, 2001)
airy_peak = 2 * np.pi * np.max(airy(-z_scan)[0] ** 2)
half_t, half_p = 0.13, 0.10
n_w, dom_w, th_w, ph_w = patch(half_t, half_p, 500, 400)
v_w, V_w, _ = rays(n_w)
window = np.exp(-((th_w - theta0) / (0.7 * half_t)) ** 8
                - (ph_w / (0.7 * half_p)) ** 8)
amp = window * dom_w * np.linalg.norm(V_w[:, 0], axis=1) * v0 ** 2 / v_w[:, 0] ** 3
s_w = n_w * (v0 / v_w[:, 0])[:, None]


def wave_intensity(zeta_angle):
    direction = plane_dir(psi0 + zeta_angle * eta_A)
    return abs(np.sum(amp * np.exp(1j * kR * (s_w @ direction)))) ** 2


wave_peak = max(wave_intensity(q) for q in np.linspace(0.6, 1.5, 10))
wave_law = (2 * np.pi / kR) ** 2 * fold_C * v0 ** 2 / np.sqrt(eta_A) * airy_peak
wave_ratio = wave_peak / wave_law
assert abs(wave_ratio - 1) < 0.05           # finite-wavelength corrections remain
assert wave_intensity(-2.5) < 0.01 * wave_peak

# ---------- scattering and other neglected effects ----------
# A mass defect radiates like a point force; check the scalar response Im G(0),
# whose k-integral must equal pi/2 at unit frequency and speed.
resp = lambda q: (q * q / (q * q - (1 + 0.05j) ** 2)).imag
im_G = quad(resp, 0, 3, points=[1.0], limit=200)[0] + quad(resp, 3, np.inf)[0]
assert abs(im_G - np.pi / 2) < 1e-6
variance = sum(tab[:, 1] @ (tab[:, 0] - m) ** 2
               for tab, m in ((indium, mean_in), (antimony, mean_sb))) / 2
g_mass = variance / ((mean_in + mean_sb) / 2) ** 2
V_atom = (lattice / 10) ** 3 / 8                                     # nm^3
rate_mass = g_mass * V_atom * omega ** 4 * s3_mean / (4 * np.pi)     # 1/ps
path_mass = group0 / rate_mass
heat_cap = 3 * const.k / (V_atom * 1e-27)
path_room = 3 * kappa_room / (heat_cap * speed_mean * 1e3) * 1e9
half_kd = k_ph * lattice / 20
dispersion = 1 - np.sin(half_kd) / half_kd
psi_shifted = caustic_angles(c11, c12, 1.05 * c44)[1]

print(f"C11, C12, C44 (rough InSb): {C11}, {C12}, {C44} eV/A^3")
print(f"lattice constant (rough): {lattice} A; density {density/1000:.2f} g/cm^3")
print(f"hot spot, bath temperature: {T_hot}, {T_bath} K")
print(f"source radius, distance, detector radius: "
      f"{r_source:.0f}, {R_dist:.0f}, {r_det:.0f} nm")
print(f"wavevector angle of zero curvature from [100]: {np.degrees(theta0):.2f} deg")
print(f"caustic ray angle from [100]: {np.degrees(psi0):.2f} deg")
print(f"phase speed, group speed there: {v0:.3f}, {group0:.3f} nm/ps")
print(f"angle between slowness and ray: {np.degrees(np.arccos(cosd)):.2f} deg")
print(f"K 0.01 rad below, above: {K_below:.4f}, {K_above:.4f} nm^2/ps^2")
print(f"out-of-plane curvature kappa2: {kappa_out:.4f} nm/ps")
print(f"fold coefficient a: {fold_a:.3f} nm^2/ps^2")
print(f"fold strength sqrt(2/a)/kappa2: {fold_C:.4f} ps^2/nm^2 rad^(1/2)")
for eps, ratio in disc_ratio.items():
    print(f"disc half-angle {eps:.5f} rad: mean sum 1/|K| = "
          f"{ratio*disc_law(eps):.3f} ps^2/nm^2, count/law = {ratio:.4f}")
print(f"total area of slowness sheets: {sheet_area:.3f} ps^2/nm^2")
print(f"direction-averaged sum 1/|K|: {mean_invK:.4f} ps^2/nm^2")
print(f"detector mean on caustic, all sheets: {on_caustic:.2f} ps^2/nm^2")
print(f"enhancement on caustic: {on_caustic/mean_invK:.1f} (ratio)")
print(f"enhancement {dark_shift} rad to dark side: {on_dark/mean_invK:.1f} (ratio)")
print(f"total net power of hot spot: {P_total*to_eV_us:.3g} eV/us")
print(f"net detector power above bath, on caustic: {detector_power(on_caustic)*to_eV_us:.3g} eV/us"
      f" = {detector_power(on_caustic)*1e12:.3g} pW")
print(f"net detector power above bath, dark side: {detector_power(on_dark)*to_eV_us:.3g} eV/us")
print(f"net detector power above bath, direction average: "
      f"{detector_power(mean_invK)*to_eV_us:.3g} eV/us")
print(f"mean phonon energy: {E_ph/const.e:.3e} eV")
print(f"phonon wavelength at caustic point: {20*np.pi/k_ph:.0f} A")
print(f"phase k R: {kR:.3g} rad")
print(f"detector half-angle: {eps_det:.4f} rad; source half-angle: {eps_src:.4f} rad")
print(f"Airy angle eta_A: {eta_A:.5f} rad")
print(f"Airy peak factor 2 pi max Ai^2: {airy_peak:.3f}")
print(f"sheet integral / Airy law at peak: {wave_ratio:.4f}")
print(f"fold-pair enhancement, source blur only: {disc_law(eps_src)/mean_invK:.1f}")
print(f"fold-pair enhancement, diffraction only: "
      f"{fold_C/np.sqrt(eta_A)*airy_peak/mean_invK:.1f}")
print(f"chain-model frequency drop from dispersion: {100*dispersion:.3f} %")
print(f"caustic shift for C44 +5 %: {np.degrees(psi_shifted-psi0):.2f} deg")
print(f"mass-disorder parameter g: {g_mass:.2e}")
print(f"mass-disorder mean free path: {path_mass:.2e} nm")
print(f"room-temperature conductivity (rough): {kappa_room:.0f} W/(m K)")
print(f"room-temperature mean free path (rough): {path_room:.0f} nm")
print(f"distance / room-temperature mean free path: {R_dist/path_room:.0f}")
print("tests ok")
```

It prints:

```
C11, C12, C44 (rough InSb): 0.42, 0.23, 0.19 eV/A^3
lattice constant (rough): 6.5 A; density 5.73 g/cm^3
hot spot, bath temperature: 2.0, 1.0 K
source radius, distance, detector radius: 100, 100000, 1000 nm
wavevector angle of zero curvature from [100]: 14.56 deg
caustic ray angle from [100]: -14.97 deg
phase speed, group speed there: 2.127, 2.444 nm/ps
angle between slowness and ray: 29.53 deg
K 0.01 rad below, above: -0.0906, 0.1011 nm^2/ps^2
out-of-plane curvature kappa2: 0.7287 nm/ps
fold coefficient a: 24.380 nm^2/ps^2
fold strength sqrt(2/a)/kappa2: 0.3930 ps^2/nm^2 rad^(1/2)
disc half-angle 0.01000 rad: mean sum 1/|K| = 4.507 ps^2/nm^2, count/law = 1.0304
disc half-angle 0.00100 rad: mean sum 1/|K| = 13.856 ps^2/nm^2, count/law = 1.0018
disc half-angle 0.00025 rad: mean sum 1/|K| = 27.677 ps^2/nm^2, count/law = 1.0005
total area of slowness sheets: 7.630 ps^2/nm^2
direction-averaged sum 1/|K|: 0.6072 ps^2/nm^2
detector mean on caustic, all sheets: 6.87 ps^2/nm^2
enhancement on caustic: 11.3 (ratio)
enhancement 0.03 rad to dark side: 1.3 (ratio)
total net power of hot spot: 1.82e+04 eV/us
net detector power above bath, on caustic: 5.15 eV/us = 0.825 pW
net detector power above bath, dark side: 0.569 eV/us
net detector power above bath, direction average: 0.455 eV/us
mean phonon energy: 4.655e-04 eV
phonon wavelength at caustic point: 189 A
phase k R: 3.33e+04 rad
detector half-angle: 0.0100 rad; source half-angle: 0.0010 rad
Airy angle eta_A: 0.00135 rad
Airy peak factor 2 pi max Ai^2: 1.803
sheet integral / Airy law at peak: 1.0152
fold-pair enhancement, source blur only: 22.8
fold-pair enhancement, diffraction only: 31.8
chain-model frequency drop from dispersion: 0.195 %
caustic shift for C44 +5 %: -1.69 deg
mass-disorder parameter g: 4.05e-05
mass-disorder mean free path: 9.66e+08 nm
room-temperature conductivity (rough): 17 W/(m K)
room-temperature mean free path (rough): 16 nm
distance / room-temperature mean free path: 6160
tests ok
```
